# Office hours: how much energy a capacitor cell delivers at constant power

**Student:** I have a 1 V aqueous cell with carbon electrodes in KOH. It stores $\tfrac12 CV_0^2$, so surely it delivers that at any power, apart from a small resistive loss.

**Lecturer:** Let's fix the model first. The cell is a constant capacitance $C$ in series with a constant resistance $R$. There is no leakage, and the capacitor starts at $V_0$. The load draws constant power $P>0$. Call the capacitor voltage $V$, the terminal voltage $U$ and the discharge current $I=P/U$. Then

$$V=U+\frac{RP}{U},\qquad C\frac{dV}{dt}=-\frac{P}{U}.$$

For numbers I take an assumed $C$ of 100 F and an assumed $R$ of 0.01 Ω. The results belong to this model cell.

## Where the discharge ends

**Student:** The first equation is quadratic in $U$. Which root do you want?

**Lecturer:** The roots are $U=\tfrac12\left[V\pm\sqrt{V^2-4RP}\right]$. The delivered energy is $\int U\,I\,dt=\int CU\,dV$, taken from the final to the initial $V$. Over the same voltage interval the larger $U$ delivers more, so I take the plus sign. The start is

$$U_0=\tfrac12\left[V_0+\sqrt{V_0^2-4RP}\right].$$

**Student:** And you run it down to $V=0$?

**Lecturer:** The root stops being real before that. $U+RP/U$ has its minimum over $U>0$ at $U=\sqrt{RP}$, where $V=2\sqrt{RP}$. Below that voltage the cell cannot supply $P$. With $dV=(1-RP/U^2)\,dU$,

$$E(P)=C\int_{\sqrt{RP}}^{U_0}\left(U-\frac{RP}{U}\right)dU=\frac C2\left[U_0^2-RP-RP\ln\frac{U_0^2}{RP}\right].$$

A start needs $V_0\ge 2\sqrt{RP}$, so the largest power is $P_{\max}=V_0^2/(4R)$. There $U_0=\sqrt{RP}$ and $E=0$. For our cell $P_{\max}$ is 25.0 W, and the stored energy is 50.0 J.

## Dimensional analysis

**Student:** Four parameters, then. I need a plot for each of them.

**Lecturer:** One curve will do. The quantities $E,P,R,C,V_0$ are built from three independent dimensions: voltage, current and time. That leaves two dimensionless groups, which I choose as

$$e=\frac{E}{\tfrac12CV_0^2},\qquad p=\frac{4RP}{V_0^2}=\frac{P}{P_{\max}}.$$

With $s=\sqrt{1-p}$ we have $U_0/V_0=(1+s)/2$ and $RP/V_0^2=(1-s^2)/4$. Substitution gives, for $0<p\le1$,

$$e=\frac{s(1+s)}2-\frac{1-s^2}{2}\,\operatorname{artanh}s .$$

Resistance and power enter $e$ through their product, and $C$ does not enter $e$ at all.

**Student:** What if I combine $n$ identical cells? Series must differ from parallel, because the resistances add.

**Lecturer:** In series, $C\to C/n$, $R\to nR$ and $V_0\to nV_0$. In parallel, $C\to nC$, $R\to R/n$ and $V_0$ stays. Both changes multiply $CV_0^2$ by $n$ and $V_0^2/R$ by $n$. Hence both give

$$E_n(P)=n\,E_1(P/n).$$

The added resistance in series is offset by the squared voltage.

## Low power: a logarithm appears

**Student:** For small $p$ I would expand and keep a linear loss.

**Lecturer:** Check the slope first. Differentiating $e$ with $ds/dp=-1/(2s)$ gives

$$\frac{de}{dp}=-\frac{1+\operatorname{artanh}s}{2}.$$

As $p\to0$, $s\to1$ and the slope diverges. A linear law cannot start there.

**Student:** Then what replaces it?

**Lecturer:** Write $u=U_0/V_0$. It satisfies $u^2=u-p/4$, and

$$u=1-\frac p4-\frac{p^2}{16}+O(p^3),\qquad \ln u^2=-\frac p2+O(p^2).$$

Put these into $e=u^2-\frac p4-\frac p4\left(\ln\frac4p+\ln u^2\right)$:

$$e=1-\frac p4\left(3+\ln\frac4p\right)+\frac{p^2}{16}+O(p^3).$$

**Student:** Where does the logarithm come from physically?

**Lecturer:** From the heat. The heat is $\int RI^2dt=\int C\,RI\,dV$. While $RP\ll V^2$, the current is close to $P/V$, so the integrand is close to $CRP/V$. Equal ratios of voltage then contribute equal heat, and the lower end of the integral, $2\sqrt{RP}$, moves towards zero as $P$ falls.

## Heat and the energy left behind

**Student:** So the whole deficit is heat.

**Lecturer:** No. The capacitor stops at $2\sqrt{RP}$, which leaves $\tfrac12C(4RP)$ inside. As a fraction of the initial energy that is $p$. Energy conservation makes the heat fraction

$$h=1-p-e=\frac p4\left(\ln\frac4p-1\right)+O(p^2).$$

**Student:** But the remainder is still usable. You can't call it a loss.

**Lecturer:** Agreed. At voltage $V$ the cell can supply any power up to $V^2/(4R)$, so a smaller load could continue. It is unavailable to a load that insists on $P$.

**Student:** Which part is larger?

**Lecturer:** Set $h=p$. The leading form gives $\ln(4/p)=5$, or $p\approx4e^{-5}$. The full curve gives $p=$ 0.0268, which is 0.669 W for our cell. Below this power heat is the larger part, and above it the remainder is. There is one such crossing. Since $\operatorname{artanh}s$ falls with $p$, $e$ is convex, and so is $p-h=e-1+2p$. That function starts at zero with a negative slope and ends at one, so it crosses zero once in between.

## Near maximum power

**Student:** Near $P_{\max}$ I see $\sqrt{V_0^2-4RP}$. The energy should vanish like a square root.

**Lecturer:** The terminal voltage does approach its end value that way, but the energy does not. Insert $\operatorname{artanh}s=s+s^3/3+s^5/5+\dots$. The terms linear in $s$ cancel:

$$e=\frac{s^2}{2}+\frac{s^3}{3}+\frac{s^5}{15}+O(s^7)
=\frac{1-p}{2}+\frac{(1-p)^{3/2}}3+\frac{(1-p)^{5/2}}{15}+\dots$$

The leading law is linear. The capacitor releases the fraction $1-p$, so half of the released energy reaches the load in this limit and half becomes heat.

**Student:** Can I trust anything in the middle without the full formula?

**Lecturer:** You can bound it. The heat is positive, so $e<1-p$. The slope is below $-\tfrac12$ for $p<1$, and integrating it up to $p=1$ gives $e>(1-p)/2$. Therefore

$$\frac{1-p}{2}<e<1-p\qquad(0<p<1).$$

## Each parameter in turn

**Student:** Now put the units back. I change one component at a time, not $p$.

**Lecturer:** Here are the four cases, with the other parameters held fixed.

- **Power.** For $P\ll P_{\max}$,
$$E\approx\frac{CV_0^2}{2}-\frac{CRP}{2}\left[3+\ln\frac{V_0^2}{RP}\right].$$
Near $P_{\max}$,
$$E\approx\frac{CV_0^2}{4}(1-p)+\frac{CV_0^2}{6}(1-p)^{3/2}.$$
- **Resistance.** The same two formulas hold, with $p=R/R_{\max}$ and $R_{\max}=V_0^2/(4P)$. At a load of 2.5 W, $R_{\max}$ is 0.100 Ω.
- **Initial voltage.** Let $V_{\min}=2\sqrt{RP}$, so that $p=(V_{\min}/V_0)^2$. For $V_0\gg V_{\min}$ the first formula applies, and the deficit in joules grows logarithmically with $V_0$. Just above threshold, with $\delta=V_0/V_{\min}-1$,
$$E\approx\frac{CV_{\min}^2}{2}\left[\delta+\frac{2\sqrt2}{3}\delta^{3/2}\right].$$
At 2.5 W the threshold is 0.316 V.
- **Capacitance.** $E$ is proportional to $C$ at every $C$, so there is no correction and no crossover in $E/C$.

**Student:** No crossover in $C$? A tiny capacitor must fail somewhere.

**Lecturer:** It fails once you demand a duration. The discharge lasts

$$t=\frac EP=2RC\,\frac ep .$$

If the load of 2.5 W must run for 10 s, then $C$ must be at least 60.0 F at our $R$ and $V_0$. That boundary comes from the added demand.

## Where the crossovers lie

**Student:** "Small" and "large" are still vague. Give me positions.

**Lecturer:** They depend on the question, so I'll name the question each time.

| Criterion | $p$ | Power in W |
|---|---:|---:|
| Heat equals remaining energy, $h=p$ | 0.0268 | 0.669 |
| Half the stored energy is delivered, $e=\tfrac12$ | 0.381 | 9.53 |
| The two approximations meet | 0.483 | 12.1 |
| Discharge lasts one $RC$, $e=p/2$ | 0.595 | 14.9 |

The approximations in the third row are $1-\frac p4(3+\ln\frac4p)$ and $\frac{1-p}2+\frac{(1-p)^{3/2}}3$. Where they meet, both fall short of $e$ by the same 4.2 percent.

**Student:** And if I vary the voltage at 2.5 W instead?

**Lecturer:** Use $V_0=V_{\min}/\sqrt p$. Half the stored energy is delivered when $V_0$ is 0.512 V. For resistance use $R=pR_{\max}$, which puts the same point at 0.0381 Ω.

## Numbers for the cell

**Student:** Let me see the approximations compete.

**Lecturer:** The time constant $RC$ is 1.00 s. "Low" and "high" are the two approximations just named, multiplied by the stored energy.

| $P$ (W) | $p$ | $U_0$ (V) | $E$ (J) | Low (J) | High (J) | $t$ (s) |
|---:|---:|---:|---:|---:|---:|---:|
| 0.25 | 0.0100 | 0.997 | 48.9 | 48.9 | 41.2 | 196 |
| 2.5 | 0.100 | 0.974 | 41.7 | 41.6 | 36.7 | 16.7 |
| 12.5 | 0.500 | 0.854 | 19.2 | 18.3 | 18.4 | 1.53 |
| 22.5 | 0.900 | 0.658 | 3.04 | −0.531 | 3.03 | 0.135 |

**Student:** The low-power form goes negative in the last row. The cell isn't absorbing energy.

**Lecturer:** It isn't. That row violates the premise $p\ll1$, and the lower bound $(1-p)/2$ rules the negative value out. The low form is the closer one in the first two rows, and the high form in the last two.

**Student:** Then my opening claim survives as the limit $p\to0$.

**Lecturer:** Yes, with a correction of order $p\ln(1/p)$. At finite power the load loses access to the fraction $p$ left in the capacitor, as well as the heat $h$.